# Net Spin Polarization of Dangling Bonds in a Low-k Film

A dielectric film 100 nm thick and 1 cm² in area, with $10^{18}$ neutral dangling bonds per cubic centimetre, contains $10^{13}$ unpaired electrons. In a field of 0.34 T at 300 K, the two spin populations differ by $7.62\times10^9$, or 8 billion to one figure. The net polarization is that of one spin in 1312. What has become of the rest?

They are still there, and each still has a magnetic moment. Their contributions cancel in pairs, because the energy gained by aligning a moment with the field is tiny compared with the thermal energy.

## Back-of-envelope argument

The thickness is $100\ \text{nm}=10^{-5}\ \text{cm}$, so the film volume is $10^{-5}\ \text{cm}^3$ and the number of spins is

$$N\approx10^{18}\times10^{-5}=10^{13}.$$

An electron moment is about one Bohr magneton, $\mu_B=9.274\times10^{-24}$ J/T. Its energy is about $-\mu_BB$ when it points along the field and $+\mu_BB$ when it points against it. The gap is therefore $2\mu_BB$. When the gap is small compared with $kT$, the Boltzmann factor makes the upper population smaller than the lower one by the fraction $2\mu_BB/kT$. Each level holds about $N/2$ spins, so the population difference is

$$\Delta N\approx\frac N2\,\frac{2\mu_BB}{kT}=N\frac{\mu_BB}{kT}.$$

With the numbers inserted,

$$\frac{\mu_BB}{kT}\approx\frac{(9.274\times10^{-24})(0.34)}{4.142\times10^{-21}}\approx7.6\times10^{-4},$$

and hence $\Delta N\approx7.6\times10^9$. This estimate uses $g=2$, a small gap, independent spins and one unpaired electron on every bond. The derivation below removes the first two approximations. The other two are examined afterwards.

## Controlled derivation

### The two levels

Let $n$ be the density of neutral dangling bonds, $A$ the film area and $d$ its thickness, so that $N=nAd$. Each neutral bond holds one unpaired electron of spin 1/2. Take the field along $z$, let $\mathbf S$ be the spin in units of $\hbar$, and let $g$ be positive. The electron's negative charge makes its moment opposite to its spin:

$$\boldsymbol\mu=-g\mu_B\mathbf S.$$

The energy of a moment in a field is $-\boldsymbol\mu\cdot\mathbf B$, so

$$H=g\mu_BB\,S_z,\qquad E_\pm=\pm\tfrac12g\mu_BB.$$

The lower level has $S_z=-1/2$, which means that its moment points along the field. For $g=2.00232$, the splitting is $g\mu_BB=6.3136\times10^{-24}$ J. Division by Planck's constant gives a resonance frequency of 9.528 GHz, which is in the microwave range.

### The populations

Define half the splitting in units of the thermal energy:

$$x=\frac{g\mu_BB}{2kT}.$$

The Boltzmann weights of the lower and upper levels are $e^x$ and $e^{-x}$. Dividing each by their sum gives the probabilities

$$p_{\rm low}=\frac{e^x}{e^x+e^{-x}},\qquad
p_{\rm high}=\frac{e^{-x}}{e^x+e^{-x}}.$$

Their difference is the polarization:

$$P=p_{\rm low}-p_{\rm high}
=\frac{e^x-e^{-x}}{e^x+e^{-x}}=\tanh x.$$

For $N$ independent spins, the mean population difference is therefore

$$\boxed{\Delta N=N_{\rm low}-N_{\rm high}=nAd\,\tanh\!\left(\frac{g\mu_BB}{2kT}\right)}.$$

For the film,

$$x=\frac{6.3136\times10^{-24}}{2(4.1419\times10^{-21})}=7.6216\times10^{-4},$$

$$\Delta N=10^{13}\times7.6216\times10^{-4}=7.62\times10^9.$$

Since $p_{\rm low}+p_{\rm high}=1$, the populations are $N(1\pm P)/2$. They equal $5.00381\times10^{12}$ and $4.99619\times10^{12}$.

The word "net" needs care. Moving one spin from the upper to the lower level changes the population difference by two. Starting from equal populations, the field has therefore shifted $\Delta N/2=3.81\times10^9$ spins. The 8 billion of the headline is the difference between the populations, not the number shifted.

### Weak field and strong field

For small $x$, $\tanh x=x-x^3/3+\cdots$. Replacing $\tanh x$ by $x$ gives

$$\Delta N\approx nAd\,\frac{g\mu_BB}{2kT}.$$

To leading order, this is too large by the fraction $x^2/3=1.94\times10^{-7}$ of the $\tanh$ result. In this regime the net number is proportional to density, area, thickness and field, and inversely proportional to temperature.

The opposite limit is $x\gg1$. Dividing the numerator and denominator of $\tanh x$ by $e^x$ gives

$$P=\frac{1-e^{-2x}}{1+e^{-2x}}\approx1-2e^{-2x}.$$

Nearly all spins then occupy the lower level, and a stronger field adds little. Because $x$ varies as $1/T$ at fixed field, the crossover $x=1$ at 0.34 T lies at

$$T=300\ \text{K}\times7.62\times10^{-4}\approx0.23\ \text{K}.$$

The film at room temperature is thus far inside the weak-field regime.

### The magnetic moment

A spin in the lower level contributes $+g\mu_B/2$ to the moment along the field, and one in the upper level contributes $-g\mu_B/2$. The mean moment of the unpaired spins is therefore

$$M=\tfrac12g\mu_B\,\Delta N=7.08\times10^{-14}\ \text{A m}^2.$$

This is not the whole moment of a real film. The closed-shell electrons of the host are diamagnetic, and a rough volume susceptibility of $-10^{-5}$ (SI) gives a moment $\chi BV/\mu_0$ of about $-3\times10^{-11}\ \text{A m}^2$, with $V$ the film volume and $\mu_0$ the vacuum permeability. That moment is opposite in sign and hundreds of times larger than the spin part.

The free energy gives the same expression for the spin moment. The partition function of one spin is $2\cosh x$, so $F=-NkT\ln(2\cosh x)$. At fixed temperature,

$$M=-\frac{\partial F}{\partial B}
=NkT\tanh x\,\frac{\partial x}{\partial B}
=NkT\tanh x\,\frac{g\mu_B}{2kT}
=\tfrac12g\mu_BN\tanh x.$$

### Thermal spread

The population difference fluctuates about its mean. Assign $s_i=+1$ to a spin in the lower level and $s_i=-1$ to one in the upper level. Then $\langle s_i\rangle=\tanh x$ and $s_i^2=1$, so the variance of one term is

$$1-\tanh^2x=\operatorname{sech}^2x.$$

Variances of independent spins add. The standard deviation of the population difference is therefore

$$\sigma=\sqrt N\,\operatorname{sech}x=3.16\times10^6.$$

This is $4.15\times10^{-4}$ of the mean difference. The net number is small compared with $N$ but well defined in a film of this size. In weak field, the mean exceeds the spread when $Nx>\sqrt N$, or $N>1/x^2$. Here that requires more than $1312^2\approx1.7$ million spins. In a much smaller sample, the instantaneous difference could have either sign.

### What microwave absorption sees

Spin resonance shows why the difference matters. Let a resonant microwave field induce transitions at the rate $W$ per spin, equal in the two directions, and neglect spontaneous emission. Upward transitions occur at the rate $WN_{\rm low}$ and downward ones at $WN_{\rm high}$. The net rate at which spins absorb quanta is

$$W(N_{\rm low}-N_{\rm high})=W\,\Delta N.$$

The balanced part of the populations drops out. To infer the total number of spins from this absorption, one must divide the net number by $P$, which here means multiplying by 1312.

The absorption also disturbs what it measures. Each net upward transition reduces the difference by two. If relaxation restores the equilibrium value $\Delta N_0$ with time constant $T_1$, then

$$\frac{d\Delta N}{dt}=-2W\Delta N-\frac{\Delta N-\Delta N_0}{T_1}.$$

Setting the left side to zero and collecting terms in $\Delta N$ gives

$$\Delta N=\frac{\Delta N_0}{1+2WT_1}.$$

The equilibrium result therefore applies to a resonance measurement when $2WT_1\ll1$. Stronger microwaves drive the populations towards equality.

## Comparison of the two calculations

The quick estimate and the derivation both give 7.6 billion to two figures. Using $g=2$ instead of 2.00232 lowers the estimate by about 0.12% of the full result, while the weak-field approximation raises it by only $2\times10^{-7}$ of that result. Neither matters for a density specified to one figure. The remaining assumptions concern which bonds carry a spin and whether those spins act independently.

## When a dangling bond has no spin

A dangling bond can be empty, singly occupied or doubly occupied. Here these states have charges $+q$, zero and $-q$, where $q$ is the elementary charge. Only the singly occupied state has an unpaired electron. In the doubly occupied state considered here, the two spins are paired.

Let $\varepsilon$ be the energy of the first electron, $U$ the extra energy needed to place a second one on the bond, and $\mu$ the Fermi level. Subtracting $\mu$ for each electron gives these statistical weights:

- Empty: $1$.
- Singly occupied: $2\cosh x\,e^{(\mu-\varepsilon)/kT}$, the sum over both spin levels.
- Doubly occupied: $e^{(2\mu-2\varepsilon-U)/kT}$, with no Zeeman term because the spins cancel.

The neutral fraction $f$ is the second weight divided by the sum of all three. At $\mu=\varepsilon+U/2$, the first and third weights are both 1. Since $\cosh x\approx1$ here,

$$f\approx\frac{2e^{U/2kT}}{2+2e^{U/2kT}}
=\frac1{1+e^{-U/2kT}}.$$

For a rough model value $U=0.3$ eV and $kT=0.02585$ eV, this gives $f=0.9970$. At the edge of the neutral window, $\mu=\varepsilon$, the weights are approximately 1, 2 and $e^{-U/kT}$. The last is negligible, so $f\approx2/3$. Further outside the window, the neutral fraction tends to zero.

The sign of $U$ matters as well. If relaxation of the surrounding atoms makes the effective $U$ equal to $-0.3$ eV, the midpoint formula gives $f=1-0.9970=0.0030$. Most bonds are then charged in pairs of opposite sign, and a high density of bonds gives few spins. If $n$ counts all dangling bonds, the boxed result must be multiplied by $f$. If $n$ already counts neutral bonds, as in the example, that factor must not be applied again.

## How much charging can a field difference support?

Suppose that a bias or an injected current charges some bonds that were neutral. Let $N_c$ be the number of positive bonds minus the number of negative ones, taken here as positive. Apply Gauss's law to a box enclosing the film, with charge uniform in the plane. The difference between the fields just inside its two faces is

$$\Delta E=\frac{qN_c}{\varepsilon_r\varepsilon_0A},$$

where $\varepsilon_r$ is the relative permittivity. The distribution of charge through the thickness does not enter, because the law involves the total charge. A uniform applied field also drops out of the difference.

With $\varepsilon_r=2.7$, charging every bond with the same sign would require a difference of 6.70 MV/cm. At least one face would then carry 3.35 MV/cm or more, which is of the order of the breakdown fields of such dielectrics (several MV/cm). A difference of 1.0 MV/cm therefore corresponds to a net charged fraction of

$$\frac{1.0}{6.70}=14.9\%.$$

If all the charged bonds have the same sign, the net polarized number at 300 K falls to

$$7.62\times10^9(1-0.149)=6.48\times10^9.$$

Equal numbers of positive and negative bonds add nothing to $N_c$, yet they too have lost their spins. The field difference thus fixes the net charge, and with it a lower bound on the loss of spins, but it sets no upper bound on that loss.

## Interactions between spins

### Exchange in close pairs

When two dangling-bond orbitals overlap, exchange can pair their spins. Describe this by $J\,\mathbf S_1\cdot\mathbf S_2$, with $J>0$ favouring opposite spins. For total spin $S$,

$$\mathbf S_1\cdot\mathbf S_2=\tfrac12\left[S(S+1)-\tfrac32\right].$$

The singlet, $S=0$, has energy $-3J/4$. The triplet, $S=1$, has energy $J/4$ before the field is added. Let $j=J/kT$ and let $m=1,0,-1$ be the total spin component along the field. After multiplication by the common factor $e^{j/4}$, the singlet weight is $e^j$ and the triplet weights are $e^{-2x},1,e^{2x}$.

The population difference per spin is $-\langle m\rangle$, so

$$P_{\rm pair}=\frac{e^{2x}-e^{-2x}}{e^j+1+e^{2x}+e^{-2x}}
\approx x\,\frac4{3+e^j}.$$

The last form holds for small $x$, where the numerator is about $4x$ and the two field-dependent exponentials in the denominator add to about 2. With $j=0$ it returns the free-spin result $x$. In this weak-field limit, the singlet dominates when $j\gg1$ and the polarization tends to zero.

How common are such pairs? For randomly placed bonds, the mean number of neighbours within a distance $r$ is $4\pi nr^3/3$. The probability of finding none is the exponential of minus this number, so the chance of at least one is

$$p(r)=1-e^{-4\pi nr^3/3}.$$

Take the rough model $J=J_0e^{-2r/a}$, with $J_0=1$ eV and $a=0.3$ nm. Setting $J=kT$ and taking logarithms gives

$$r=\frac a2\ln\frac{J_0}{kT}
=0.15\ln\frac1{0.02585}=0.548\ \text{nm}.$$

The chance of a neighbour that close is $6.9\times10^{-4}$. Averaging the pair factor over the nearest-neighbour distance, instead of using a sharp cutoff, gives a polarization loss of $7.2\times10^{-4}$ relative to free spins. Both numbers say that exchange costs less than 0.1% for these values of $J_0$ and $a$. The loss grows as $a^3$: it is about 0.17% for $a=0.4$ nm and 0.33% for $a=0.5$ nm, and about 0.15% for $J_0=3$ eV at $a=0.3$ nm. The average treats each spin and its nearest neighbour as an isolated pair, and it assumes random positions. Clustering of the bonds could make the loss much larger.

### Dipole fields and the g factor

The density sets a length $n^{-1/3}=10$ nm. For randomly placed bonds, the mean distance to the nearest neighbour is 0.554 times this length, or about 5.5 nm, in a bulk sample; the two faces of a 100 nm film raise it to about 5.6 nm. A neighbour's moment, $\mu=g\mu_B/2$ along the field, produces on its axis the field

$$B_{\rm dip}=\frac{\mu_0}{4\pi}\frac{2\mu}{r^3}.$$

Here $\mu_0$ is the vacuum permeability. At 10 nm this field is 1.86 microtesla, or $5.5\times10^{-6}$ of the applied field. It grows as $1/r^3$, reaching about 11 microtesla at 5.5 nm. A rare close neighbour matters more, but at either of these distances the field barely changes the polarization.

The local bonding can also shift $g$ from the free-electron value. In weak field the polarization is proportional to $g$, so a shift of 0.003 changes the result by $0.003/2.00232=0.15\%$.

## Reading the estimate for a real dielectric

The example is in the regime of a carbon-doped silicon oxide, SiCOH, used between metal lines. A relative permittivity of 2.7 and a thickness of 100 nm are reasonable rough values for such a film. The density of $10^{18}$ cm⁻³ is a round value for a defect-rich film; real densities depend strongly on deposition, curing and plasma exposure. At $10^{16}$ cm⁻³, with all else fixed, the net number would be 100 times smaller. The values of $U$, $J_0$ and $a$ are model choices, not measured properties of SiCOH.

A device under bias can break the assumption that every counted bond stays neutral. For a face-field difference of 1 MV/cm and charge of one sign, this lowers the result by 14.9%. Working temperature has a larger effect here. At 378 K, with the other quantities fixed, the net number is

$$7.62\times10^9\times\frac{300}{378}=6.05\times10^9,$$

which is 20.6% below its value at 300 K. If both changes occur together, the estimate is

$$6.05\times10^9\times0.851\approx5.1\times10^9.$$

The headline value thus belongs to an unheated film whose stated density refers to neutral bonds. The numerical output lists the inputs and the separate corrections.

## Numbers as computed

```
INPUTS
Neutral dangling-bond density: 1.0e+18 cm^-3
Area: 1.0 cm2; thickness: 100 nm
Field: 0.34 T; temperature: 300 K
g factor: 2.00232
Bohr magneton: 9.27401e-24 J/T
Boltzmann constant: 1.380649e-23 J/K
MAIN RESULT
Film volume: 1.00e-05 cm3
Number of spins N: 1.000e+13
Zeeman splitting: 6.3136e-24 J
Thermal energy kT: 4.1419e-21 J = 0.02585 eV
Resonance frequency: 9.528 GHz
Ratio x: 7.6216e-04
Polarization tanh(x): 7.6216e-04, one spin in 1312
Relative error of tanh(x) = x: 1.94e-07
Lower-level population: 5.00381e+12
Upper-level population: 4.99619e+12
Net polarized spins: 7.622e+09 = 7.62 billion
Spins moved from equal populations: 3.811e+09
Thermal spread of net number: 3.16e+06
Spread / net number: 4.15e-04
Film magnetic moment: 7.076e-14 A m2
NEGLECTED EFFECTS (rough model inputs)
Relative permittivity: 2.7; U: 0.3 eV
Neutral fraction, middle of window: 0.9970
Neutral fraction, edge of window: 0.6667
Face-field difference, all charged: 6.70 MV/cm
Face-field difference assumed: 1.0 MV/cm
Net charged fraction at that field: 14.9 %
Net spins left after it: 6.48e+09
Exchange J0: 1.0 eV; decay length a: 0.3 nm
Distance where J = kT: 0.548 nm
Chance of a neighbour that close: 6.90e-04
Polarization fraction lost to exchange: 7.20e-04
Typical spacing n^(-1/3): 10.0 nm
Dipole field at that spacing: 1.86 microtesla
Dipole field / applied field: 5.5e-06
Assumed g shift: 0.003; effect: 0.15 %
Net spins at 378 K: 6.049e+09
Change from 300 K: -20.6 %
```
